# The d Exponent That Best Fits the Silicon 3p Field Response: test program

```python
# Result under test: for the 3p orbital u(r)/r*Y_1m of a silicon pseudo-atom in a
# field F*z, the d response w solves (h_d - eps) w = -r u, and the d Gaussian
# N r^3 exp(-a r^2) of maximum overlap with w obeys a = (7/4) I3/I5, where
# I_n = integral of r^n exp(-a r^2) w. Second-order energy for m=+-1: -F^2 W/5,
# W = -<r u|w>. The potential is frozen. Hartree atomic units throughout.
# Level: ccECP, spin-restricted spherical LDA (Slater + VWN5), 3s2 3p2.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal, solveh_banded
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft

XC = 'lda,vwn'
n_core, ecp_channels = gto.basis.load_ecp('ccecp', 'Si')
ecp_terms = {}
for l, by_power in ecp_channels:
    ecp_terms[l] = [(n - 2, t[0], t[1])
                    for n, group in enumerate(by_power) for t in group]
assert n_core == 10 and sorted(ecp_terms) == [-1, 0, 1]
valence = 14 - n_core


def ecp_part(l, r):
    return sum(c * r**p * np.exp(-a * r**2) for p, a, c in ecp_terms[l])


def screening(r, h, n):
    """Hartree plus exchange-correlation potential of radial density n."""
    charge_inside = h * (np.cumsum(n) - n / 2)
    m = n / r
    outside = h * (np.cumsum(m[::-1])[::-1] - m / 2)
    rho = np.maximum(n / (4 * np.pi * r**2), 1e-20)
    vxc = dft.libxc.eval_xc(XC, rho, spin=0, deriv=1)[1][0]
    return charge_inside / r + outside + np.ravel(vxc)


def solve_atom(h, r_max=36.0):
    """Self-consistent pseudo-atom and its d response on a uniform grid."""
    r = h * np.arange(1, int(round(r_max / h)))
    off = np.full(r.size - 1, -0.5 / h**2)
    v_local = -valence / r + ecp_part(-1, r)

    def diagonal(l, v):
        return 1 / h**2 + l * (l + 1) / (2 * r**2) + v

    def lowest(l, v):
        e, vec = eigh_tridiagonal(diagonal(l, v), off, select='i',
                                  select_range=(0, 0))
        u = vec[:, 0] / np.sqrt(h)
        return e[0], u * np.sign(u.sum())

    n = r**2 * np.exp(-1.5 * r)
    n *= valence / (h * n.sum())
    converged = False
    for _ in range(150):
        v = v_local + screening(r, h, n)
        e_s, u_s = lowest(0, v + ecp_part(0, r))
        e_p, u_p = lowest(1, v + ecp_part(1, r))
        n_new = 2 * u_s**2 + 2 * u_p**2
        change = np.max(np.abs(n_new - n))
        n = n + 0.4 * (n_new - n)
        if change < 1e-8:
            converged = True
            break
    assert converged
    e_d = lowest(2, v)[0]
    assert e_d > e_p
    band = np.zeros((2, r.size))
    band[0, 1:] = off
    band[1] = diagonal(2, v) - e_p
    w = solveh_banded(band, -r * u_p)
    return dict(h=h, r=r, v=v, e_s=e_s, e_p=e_p, e_d=e_d, u=u_p, w=w)


def iterate_exponent(atom, f, start=1.0, steps=80):
    r, path = atom['r'], [start]
    for _ in range(steps):
        weight = np.exp(-path[-1] * r**2) * f
        path.append(1.75 * np.sum(r**3 * weight) / np.sum(r**5 * weight))
    assert abs(path[-1] / path[-2] - 1) < 1e-10
    return path


def gaussian(a, r):
    return np.sqrt(16 / 15 * np.sqrt((2 * a)**7 / np.pi)) * r**3 * np.exp(-a * r**2)


def maximize(function, low=0.01, high=10.0):
    res = minimize_scalar(lambda x: -function(np.exp(x)), method='bounded',
                          bounds=(np.log(low), np.log(high)),
                          options={'xatol': 1e-9})
    return np.exp(res.x)


atom = solve_atom(0.01)
h, r, u, w, e_p = (atom[k] for k in ('h', 'r', 'u', 'w', 'e_p'))
norm_w = np.sqrt(h * np.sum(w**2))
W = -h * np.sum(r * u * w)


def overlap(a):
    return abs(h * np.sum(gaussian(a, r) * w)) / norm_w


def recovered(a):
    g = gaussian(a, r)
    gap = 3.5 * a + h * np.sum(g**2 * atom['v']) - e_p
    return (h * np.sum(g * r * u))**2 / gap


path = iterate_exponent(atom, w)
best = path[-1]
source_best = iterate_exponent(atom, r * u)[-1]
energy_best = maximize(recovered)

# No node in the orbital, one sign in the response (checked above rounding noise).
inner = r < 20
assert np.all(u[inner] > 0) and np.all(w[inner] < 0)


# Direct maximization, with the Gaussian normalized by quadrature.
def direct_overlap(a):
    g = r**3 * np.exp(-a * r**2)
    return abs(np.sum(g * w)) / np.sqrt(np.sum(g**2) * np.sum(w**2))


assert abs(maximize(direct_overlap) / best - 1) < 1e-5
scan = np.array([direct_overlap(a) for a in np.geomspace(0.01, 10, 300)])
assert np.sum((scan[1:-1] > scan[:-2]) & (scan[1:-1] > scan[2:])) == 1
assert np.all(np.diff(path[:15]) < 0)

# Tail law: -w divided by the exponential part of u grows as r^2/(2 kappa).
kappa = np.sqrt(-2 * e_p)
ratio = -w / u * (1 + 1 / (kappa * r))
i1, i2 = np.searchsorted(r, [14.0, 20.0])
tail_slope = (ratio[i2] - ratio[i1]) / (r[i2]**2 - r[i1]**2)
assert abs(tail_slope * 2 * kappa - 1) < 0.03

# Grid refinement.
coarse = solve_atom(0.02)
coarse_best = iterate_exponent(coarse, coarse['w'])[-1]
assert abs(coarse_best / best - 1) < 1e-3

# Independent road: three-dimensional Gaussian basis and a finite field.
shells = [[l, [0.02 * 2.1**k, 1.0]] for l in (0, 1) for k in range(10)]
shells += [[2, [0.015 * 2.0**k, 1.0]] for k in range(10)]
mol = gto.M(atom='Si 0 0 0', basis={'Si': shells}, ecp={'Si': 'ccecp'}, verbose=0)
mf = dft.RKS(mol)
mf.xc = XC
mf.grids.level = 4
mf.conv_tol = 1e-10
occupation = np.zeros(mol.nao)
occupation[:4] = [2, 2 / 3, 2 / 3, 2 / 3]
mf.get_occ = lambda mo_energy=None, mo_coeff=None: occupation
mf.kernel()
assert mf.converged
labels = [x[3] for x in mol.ao_labels(fmt=None)]
px = [i for i, x in enumerate(labels) if x == 'x']
dxz = [i for i, x in enumerate(labels) if x == 'xz']
d_exponents = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)
                        if mol.bas_angular(i) == 2])
block = np.ix_(px + dxz, px + dxz)
fock = mf.get_fock()[block]
metric = mol.intor('int1e_ovlp')[block]
z_matrix = mol.intor('int1e_r')[2][block]
field = 1e-3
e0, c0 = eigh(fock, metric)
e1, c1 = eigh(fock + field * z_matrix, metric)
curvature = (e1[0] - e0[0]) / field**2
n_p = len(px)
c_d = c1[n_p:, 0] / field
norm_d = np.sqrt(c_d @ metric[n_p:, n_p:] @ c_d)


def basis_overlap(a):
    pair = (2 * np.sqrt(a * d_exponents) / (a + d_exponents))**3.5
    return abs(c_d @ pair) / norm_d


basis_best = maximize(basis_overlap)
assert abs(e0[0] - e_p) < 1e-4
assert abs(curvature / (-W / 5) - 1) < 3e-3
assert abs(norm_d / (norm_w / np.sqrt(5)) - 1) < 3e-3
assert abs(basis_best / best - 1) < 3e-3
assert abs(basis_overlap(basis_best) - overlap(best)) < 3e-4

# Energy recovered by one Gaussian, against three-dimensional matrix elements.
dipole = z_matrix[n_p:, :n_p] @ c0[:n_p, 0]
for k, a in enumerate(d_exponents):
    if 0.05 < a < 1.0:
        j = n_p + k
        single = dipole[k]**2 / (fock[j, j] - e0[0])
        assert abs(single / (recovered(a) / 5) - 1) < 3e-3
        assert recovered(a) < W


def rms_radius(f):
    return np.sqrt(np.sum(r**2 * f**2) / np.sum(f**2))


print('Silicon pseudo-atom, ccECP, LDA; removed core electrons:', n_core)
for l, name in ((-1, 'local'), (0, 's extra'), (1, 'p extra')):
    for p, a, c in ecp_terms[l]:
        print(f'ECP {name}: r^{p}, exponent {a:.6f} bohr^-2, coefficient {c:.6f} a.u.')
print(f'grid step {h:.3f} bohr, outer radius {r[-1] + h:.1f} bohr')
print(f'3s energy {atom["e_s"]:.5f} hartree')
print(f'3p energy {e_p:.5f} hartree')
print(f'lowest d level in the box {atom["e_d"]:.5f} hartree')
print(f'kappa {kappa:.4f} bohr^-1')
print(f'tail slope {tail_slope:.4f}, predicted 1/(2 kappa) {1 / (2 * kappa):.4f} bohr')
print(f'norm of w {norm_w:.4f} a.u.; W {W:.4f} a.u.')
print(f'rms radius: u {rms_radius(u):.3f}, r*u {rms_radius(r * u):.3f}, '
      f'w {rms_radius(w):.3f} bohr')
print('r (bohr), u, -w/norm, best Gaussian (last three in bohr^-1/2)')
for x in (0.5, 1, 2, 3, 4, 5, 6, 8, 10):
    i = int(round(x / h)) - 1
    print(f'{r[i]:5.1f} {u[i]:9.5f} {-w[i] / norm_w:9.5f} {gaussian(best, r[i]):9.5f}')
print('iterates of exponent (bohr^-2):', ' '.join(f'{a:.5f}' for a in path[:9]))
print('exponent (bohr^-2) and overlap S:')
for a in (0.05, 0.1, 0.2, 0.4, 0.8):
    print(f'{a:6.2f} {overlap(a):.5f}')
bohr_A = physical_constants['Bohr radius'][0] * 1e10
print(f'BEST EXPONENT {best:.5f} bohr^-2 = {best / bohr_A**2:.4f} angstrom^-2')
print(f'maximum overlap S {overlap(best):.5f}, residual 1-S^2 {1 - overlap(best)**2:.5f}')
print(f'peak radius of best radial Gaussian {np.sqrt(1.5 / best):.3f} bohr')
print(f'exponent fitted to source r*u {source_best:.5f} bohr^-2')
print(f'energy-optimal exponent {energy_best:.5f} bohr^-2, '
      f'its overlap S {overlap(energy_best):.5f}')
print(f'fraction of W: overlap-optimal {recovered(best) / W:.5f}, '
      f'energy-optimal {recovered(energy_best) / W:.5f}')
print(f'best exponent with doubled grid step {coarse_best:.5f} bohr^-2')
print(f'Gaussian basis: 3p energy {e0[0]:.5f} hartree, field {field:.4f} a.u.')
print(f'energy/F^2 for m=1: finite field {curvature:.4f}, radial {-W / 5:.4f} a.u.')
print(f'finite-field best exponent {basis_best:.5f} bohr^-2, '
      f'overlap {basis_overlap(basis_best):.5f}')
print('done: every assertion held')
```

Running it gives:

```
Silicon pseudo-atom, ccECP, LDA; removed core electrons: 10
ECP local: r^-1, exponent 5.168316 bohr^-2, coefficient 4.000000 a.u.
ECP local: r^0, exponent 3.933474 bohr^-2, coefficient -14.818174 a.u.
ECP local: r^1, exponent 8.861690 bohr^-2, coefficient 20.673264 a.u.
ECP s extra: r^0, exponent 9.447023 bohr^-2, coefficient 14.832760 a.u.
ECP s extra: r^0, exponent 2.553812 bohr^-2, coefficient 26.349664 a.u.
ECP p extra: r^0, exponent 3.660001 bohr^-2, coefficient 7.621400 a.u.
ECP p extra: r^0, exponent 1.903653 bohr^-2, coefficient 10.331583 a.u.
grid step 0.010 bohr, outer radius 36.0 bohr
3s energy -0.40013 hartree
3p energy -0.15095 hartree
lowest d level in the box 0.01194 hartree
kappa 0.5495 bohr^-1
tail slope 0.9061, predicted 1/(2 kappa) 0.9100 bohr
norm of w 14.3422 a.u.; W 43.8096 a.u.
rms radius: u 3.124, r*u 4.334, w 5.163 bohr
r (bohr), u, -w/norm, best Gaussian (last three in bohr^-1/2)
  0.5   0.06753   0.03243   0.00306
  1.0   0.28294   0.11991   0.02321
  2.0   0.61093   0.30986   0.15049
  3.0   0.54357   0.42964   0.35780
  4.0   0.38504   0.46108   0.51935
  5.0   0.24922   0.42845   0.53994
  6.0   0.15391   0.36235   0.43171
  8.0   0.05458   0.21663   0.14389
 10.0   0.01848   0.11191   0.02256
iterates of exponent (bohr^-2): 1.00000 0.65899 0.44972 0.31910 0.23609 0.18238 0.14702 0.12337 0.10731
exponent (bohr^-2) and overlap S:
  0.05 0.92686
  0.10 0.92510
  0.20 0.74256
  0.40 0.49875
  0.80 0.29148
BEST EXPONENT 0.07006 bohr^-2 = 0.2502 angstrom^-2
maximum overlap S 0.95365, residual 1-S^2 0.09055
peak radius of best radial Gaussian 4.627 bohr
exponent fitted to source r*u 0.10113 bohr^-2
energy-optimal exponent 0.07481 bohr^-2, its overlap S 0.95265
fraction of W: overlap-optimal 0.80292, energy-optimal 0.80512
best exponent with doubled grid step 0.07006 bohr^-2
Gaussian basis: 3p energy -0.15095 hartree, field 0.0010 a.u.
energy/F^2 for m=1: finite field -8.7629, radial -8.7619 a.u.
finite-field best exponent 0.07006 bohr^-2, overlap 0.95359
done: every assertion held
```
